Dear colleague,

A wire grid splits light into two polarisations that see the same metal in different ways. With the electric field along the wires, the field is continuous at every side wall. With the magnetic field along the wires, one electric component jumps there. This letter derives the matrix eigenproblem of rigorous coupled-wave analysis (RCWA) for both cases, shows which rule each product of Fourier series needs, and ends with numbers for a wire-grid polariser.

## 1. Premises and conventions

The wires run along $y$, the grating repeats along $x$ with period $\Lambda$, and light travels along $z$. Inside the layer the relative permittivity $\varepsilon(x)$ does not depend on $y$ or $z$. It equals 1 in the gaps and $\varepsilon_m$ in the wires. The materials are linear, isotropic and non-magnetic, and the side walls are vertical and carry no surface current. The fields do not depend on $y$.

The time factor is $e^{-i\omega t}$, so absorption means $\operatorname{Im}\varepsilon_m>0$, which I assume throughout. With $k_0=\omega/c$ and the magnetic field multiplied by the vacuum impedance, Maxwell's curl equations read

$$\nabla\times\mathbf E=ik_0\mathbf H,\qquad \nabla\times\mathbf H=-ik_0\,\varepsilon\,\mathbf E .$$

Write $\mathbf D=\varepsilon\mathbf E$. At a side wall, $E_y$, $E_z$, all components of $\mathbf H$, and $D_x$ are continuous. Where $D_x\neq0$, $E_x$ jumps.

Each field component is a Bloch wave,

$$v(x,z)=\sum_m v_m(z)\,e^{ik_{xm}x},\qquad k_{xm}=k_{x0}+\frac{2\pi m}{\Lambda}.$$

The computation keeps the orders $|m|\le M$. Let $K$ be the diagonal matrix with entries $k_{xm}/k_0$. For a periodic function $a(x)$ with Fourier coefficients $a_m$, let $[a]$ be the truncated Toeplitz matrix with entries $[a]_{nm}=a_{n-m}$. Differentiation along $x$ then becomes multiplication by $ik_0K$, and a prime on a vector of coefficients means $d/dz$.

TE means that $\mathbf E$ is parallel to the wires, TM that $\mathbf H$ is.

## 2. TE: one product, one continuous factor

The field is $E_y$. The first curl equation gives

$$H_x=-\frac{1}{ik_0}\,\partial_zE_y,\qquad H_z=\frac{1}{ik_0}\,\partial_xE_y .$$

The $y$ component of the second is $\partial_zH_x-\partial_xH_z=-ik_0\varepsilon E_y$. Inserting $H_x$ and $H_z$ and multiplying by $-ik_0$ yields

$$\partial_z^2E_y+\partial_x^2E_y=-k_0^2\,\varepsilon E_y .$$

Let $S$ collect the coefficients of $E_y$. The product $\varepsilon E_y$ has a jumping factor $\varepsilon$ and a continuous factor $E_y$. I represent it by $[\varepsilon]S$, which is called the Laurent rule and is justified in section 4. Since $\partial_x^2$ becomes $-k_0^2K^2$,

$$\boxed{S''=k_0^2\,(K^2-[\varepsilon])\,S}$$

## 3. TM: two products of different kinds

The field is $H_y$. The curl equations have three components:

$$\partial_zH_y=ik_0D_x,\qquad \partial_xH_y=-ik_0D_z,\qquad \partial_zE_x-\partial_xE_z=ik_0H_y .$$

Let $U$, $d_x$, $d_z$, $e_x$, $e_z$ collect the coefficients of $H_y$, $D_x$, $D_z$, $E_x$, $E_z$. Then

$$U'=ik_0\,d_x,\qquad d_z=-KU,\qquad e_x'=ik_0\,(Ke_z+U).$$

These relations contain no product of functions, so they hold order by order. The material enters through two products, and I write each so that the factor multiplying the permittivity function is continuous:

- $D_z=\varepsilon E_z$, where $E_z$ is continuous. This becomes $d_z=[\varepsilon]\,e_z$.
- $E_x=(1/\varepsilon)D_x$, where $D_x$ is continuous. This becomes $e_x=[1/\varepsilon]\,d_x$.

Solved for $d_x$, the second line reads $d_x=[1/\varepsilon]^{-1}e_x$. This is the inverse rule for the product $D_x=\varepsilon E_x$. Its two factors have complementary jumps: both jump, while their product does not.

Now eliminate. The first line gives $e_z=-[\varepsilon]^{-1}KU$. Therefore

$$[1/\varepsilon]\,d_x'=e_x'=ik_0\,\bigl(I-K[\varepsilon]^{-1}K\bigr)U .$$

Differentiating $U'=ik_0d_x$ once more and using $(ik_0)^2=-k_0^2$,

$$\boxed{U''=k_0^2\,[1/\varepsilon]^{-1}\bigl(K[\varepsilon]^{-1}K-I\bigr)U}$$

A mode varies as $e^{ik_0nz}$. With $q=n^2$ the two eigenproblems are

$$q\,S=([\varepsilon]-K^2)\,S,\qquad q\,U=[1/\varepsilon]^{-1}\bigl(I-K[\varepsilon]^{-1}K\bigr)U .$$

With all orders kept, $[1/\varepsilon]^{-1}$ and $[\varepsilon]$ would be the same matrix, because both represent multiplication by $\varepsilon(x)$. After truncation they differ, and the choice matters.

## 4. Why a continuous factor makes the product safe

Use the norm $\|v\|^2=\sum_m|v_m|^2$. By Parseval's theorem it is the mean of $|v(x)|^2$ over a period. Let $P$ be the projection on the orders $|m|\le M$, so that $[a]$ acts as $PaP$. The common Bloch factor $e^{ik_{x0}x}$ has modulus 1 and drops out of every estimate, so below I treat the fields as periodic.

**Tail of a continuous factor.** Let $g$ be continuous and piecewise twice continuously differentiable, with finite one-sided derivatives at the walls. Integrate its Fourier integral by parts twice. The first step leaves no wall terms, since $g$ is continuous. The second leaves wall terms from the jumps of $g'$. Hence $|g_m|\le C/m^2$ for $m\neq0$, with some constant $C$, and

$$\|(1-P)g\|^2\le 2C^2\sum_{m>M}\frac1{m^4}\le\frac{2C^2}{3M^3}.$$

The modes meet this premise. Inside each material $H_y$ is a combination of $e^{\pm i\beta x}$, or linear in $x$ if $\beta=0$, and it is continuous at the walls. In a mode $D_x=nH_y$, and $E_z$ is proportional to $(1/\varepsilon)\,\partial_xH_y$, which is continuous too. In TE, $E_y$ has the same form.

**Direct use.** Let $h=ag$ with $a$ bounded by $\|a\|_\infty$. The coefficients of $h$ in the kept orders are $Ph=[a]Pg+Pa(1-P)g$. The Laurent rule drops the last term, so

$$\|Ph-[a]Pg\|\le\|a\|_\infty\,\|(1-P)g\|=O(M^{-3/2}).$$

**Inverse use.** Now suppose $h$ is known and $g$ is wanted, through $[a]\hat g=Ph$. Subtracting $[a]Pg$ from both sides gives

$$[a](\hat g-Pg)=Pa(1-P)g .$$

I need a lower bound on $[a]$ that does not depend on $M$. Suppose there are a phase $\theta$ and a number $\delta>0$ with $\operatorname{Re}(e^{i\theta}a(x))\ge\delta$ for all $x$ off the walls. For any vector $v$ of kept orders, $v^\dagger[a]v$ is the period mean of $a(x)|v(x)|^2$. Hence, by the Cauchy–Schwarz inequality,

$$\|[a]v\|\,\|v\|\ge\operatorname{Re}\bigl(e^{i\theta}v^\dagger[a]v\bigr)\ge\delta\,\|v\|^2 .$$

So $[a]$ is invertible, its inverse has norm at most $1/\delta$, and

$$\|\hat g-Pg\|\le\frac{\|a\|_\infty}{\delta}\,\|(1-P)g\|=O(M^{-3/2}).$$

**The bound exists for an absorbing wire.** For $a=1/\varepsilon$ the two values are 1 and $a_m=1/\varepsilon_m$. Choose

$$e^{i\theta}=\frac{-i\,(a_m-1)^*}{|a_m-1|}.$$

At $a=1$ the real part of $e^{i\theta}a$ is $-\operatorname{Im}a_m/|a_m-1|$. At $a=a_m$ it is the same, because the extra term $-i|a_m-1|$ is imaginary. Thus

$$\delta=\frac{\operatorname{Im}\varepsilon_m}{|\varepsilon_m|\,|\varepsilon_m-1|}>0 .$$

For $a=\varepsilon$ the phase $i(\varepsilon_m-1)^*/|\varepsilon_m-1|$ gives in the same way $\delta=\operatorname{Im}\varepsilon_m/|\varepsilon_m-1|>0$. Both inverses in the TM matrix therefore exist for every $M$.

**From the mean to each point.** A sum of $2M+1$ harmonics with coefficients $p_m$ obeys $|p(x)|\le\sum|p_m|\le\sqrt{2M+1}\,\|p\|$. The error $\hat g-Pg$ is thus $O(1/M)$ at every $x$. The omitted part of $g$ is at most $\sum_{|m|>M}C/m^2\le2C/M$. So $\hat g$ tends to $g$ uniformly, walls included, at the rate $1/M$. This is the inverse rule: with $a=1/\varepsilon$, $g=D_x$ and $h=E_x$, it recovers $D_x$ from $E_x$.

These estimates concern the products that enter the eigenproblem. For the eigenvalues I compare with an independent equation in section 6.

## 5. What the Laurent rule does to complementary jumps

Take a pair of factors for which everything can be summed: $D_x=1$ and $E_x=1/\varepsilon$. Let the wire fill half the period, $|x|<\Lambda/4$. The inverse rule returns $[1/\varepsilon]^{-1}e_x$. Here $e_x$ is the column of $[1/\varepsilon]$ that belongs to order 0, so the result is the unit vector of order 0. That is $D_x=1$ for every $M$.

The Laurent rule returns $c=[\varepsilon]e_x$ instead. For $k\neq0$ the coefficients are

$$\varepsilon_k=(\varepsilon_m-1)\frac{\sin(k\pi/2)}{\pi k},\qquad a_k=\Bigl(\frac1{\varepsilon_m}-1\Bigr)\frac{\sin(k\pi/2)}{\pi k}.$$

(The subscript $m$ on $\varepsilon_m$ denotes the metal; $k$ counts Fourier orders.) With all orders kept, the convolution of the two sequences would be 1 in order 0 and 0 elsewhere. Therefore

$$c_n=\delta_{n0}-\sum_{|m|>M}\varepsilon_{n-m}\,a_m .$$

Evaluate the series $c(x)$ at the wall $x=\Lambda/4$, where the harmonics are $e^{in\pi/2}$. Since $c_{-n}=c_n$, odd $n$ cancel in pairs and each even $n$ carries the factor $\cos(n\pi/2)$. For even $m\neq0$, $a_m=0$. For even $n$ and odd $m$,

$$\sin\frac{(n-m)\pi}2\,\sin\frac{m\pi}2\,\cos\frac{n\pi}2=-1 .$$

The product of the two jumps is $(\varepsilon_m-1)(1/\varepsilon_m-1)=-(\varepsilon_m-1)^2/\varepsilon_m$. Adding the terms $m$ and $-m$,

$$\frac1m\Bigl(\frac1{n-m}-\frac1{n+m}\Bigr)=-\frac2{m^2-n^2}.$$

Collecting the factors,

$$c(\Lambda/4)=1+\frac{2}{\pi^2}\,\frac{(\varepsilon_m-1)^2}{\varepsilon_m}\,\Sigma_M,\qquad \Sigma_M=\sum_{\substack{|n|\le M\\ n\ \text{even}}}\ \sum_{\substack{m>M\\ m\ \text{odd}}}\frac1{m^2-n^2}.$$

The question is whether $\Sigma_M$ vanishes as $M$ grows. Let $M$ be odd. Surround each pair $(n,m)$ by a square of side 2. The squares tile the region $|x|\le M$, $y\ge M+1$, where now $x$ and $y$ are plain variables. In each square $y-|x|\le m-|n|+2\le3(m-|n|)$ and $y+|x|\le3(m+|n|)$. Hence $1/(m^2-n^2)\le9/(y^2-x^2)$ there.

Divide both variables by $M$. The step function built from the summand is bounded by 9 times $1/(y^2-x^2)$, which is integrable over $|x|<1$, $y>1$, and it tends to $1/(y^2-x^2)$ at each interior point. By dominated convergence, and since each square has area 4,

$$\Sigma_M\to\frac14\int_{-1}^{1}\!dx\int_1^\infty\!\frac{dy}{y^2-x^2}
=\frac14\int_0^1\frac1x\ln\frac{1+x}{1-x}\,dx .$$

Expanding the logarithm gives $2\sum_{j\ge0}x^{2j}/(2j+1)$ for the integrand. Its integral is $2\sum_{j\ge0}1/(2j+1)^2=\pi^2/4$. So $\Sigma_M\to\pi^2/16$ and

$$\boxed{c(\Lambda/4)\to1+\frac{(\varepsilon_m-1)^2}{8\,\varepsilon_m}}$$

through odd $M$, whereas the true value is 1. More orders do not remove this error at the wall. It equals minus one eighth of the product of the two jumps.

## 6. An independent equation for the modes

To check the matrices, solve for the modes without Fourier series. Take normal incidence, $k_{x0}=0$, wires filling half the period, and fields even about the wire centre. Put $b_j=\sqrt{\varepsilon_j-q}$, with $\varepsilon_j=1$ in the gap and $\varepsilon_m$ in the wire. In TM, $H_y$ varies as $\cos(k_0b_mx)$ in the wire and as $\cos(k_0b_1(x-\Lambda/2))$ in the gap.

At the wall, $H_y$ and $(1/\varepsilon)\,\partial_xH_y$ are continuous. Equating the ratio of the second to the first on both sides, with $\varphi=k_0\Lambda/4$,

$$b_1\tan(b_1\varphi)+\frac{b_m}{\varepsilon_m}\tan(b_m\varphi)=0\qquad\text{(TM)}.$$

In TE, $E_y$ and $\partial_xE_y$ are continuous, so the factor $1/\varepsilon_m$ is absent:

$$b_1\tan(b_1\varphi)+b_m\tan(b_m\varphi)=0\qquad\text{(TE)}.$$

## 7. Numbers for a wire-grid polariser

For your aluminium grid I use a model metal with the assumed permittivity $\varepsilon_m=-\varepsilon'+i\varepsilon''$, where $\varepsilon'=$ 40 and $\varepsilon''=$ 12. The results are those of the model. The vacuum wavelength is 550 nm, the period 100 nm, the wire height 150 nm, and half of each period is metal. Incidence is normal and $M=$ 31.

**The product at the wall.** For $D_x=1$ the Laurent rule gives, at this $M$, a value with real part −3.89 and imaginary part 1.39. Its limit has real part −4.25 and imaginary part 1.50. Even the sign of the real part is wrong. The inverse rule gives 1. The factor $\|a\|_\infty/\delta$ in its error bound is 149, independent of $M$.

**The eigenvalues.** I apply the inverse of each eigenmatrix repeatedly to the vector of order 0 and rescale, until the vector reproduces itself up to a factor. That factor is $1/q$. Newton's method, started from the matrix value, then solves the equation of section 6. For TM:

- equation of section 6: $\operatorname{Re}q=$ 1.5316, $\operatorname{Im}q=$ 0.06904;
- inverse rule: $\operatorname{Re}q=$ 1.5316, $\operatorname{Im}q=$ 0.06904;
- Laurent rule, with $[\varepsilon]$ in place of $[1/\varepsilon]^{-1}$: $\operatorname{Re}q=$ 1.5516, $\operatorname{Im}q=$ 0.07850.

At equal matrix size the inverse rule lies closer to the independent root. For TE the matrix gives $\operatorname{Re}q=$ −10.803 and $\operatorname{Im}q=$ 1.636, and the equation gives −10.803 and 1.636.

**The polarising action.** The root $n=\sqrt q$ with $\operatorname{Im}n>0$ describes a wave that decays along $+z$. One passage through the height $d$ multiplies the squared field amplitude of a mode by $e^{-2k_0d\operatorname{Im}n}$. With $\operatorname{Im}n=$ 0.0279 for TM and 3.30 for TE, this factor is 0.909 for TM and 1.24 × 10⁻⁵ for TE. Their ratio is 7.32 × 10⁴. For these two modes the layer thus favours the polarisation with $\mathbf H$ along the wires, and the TM side of that ratio comes from the matrix that uses the inverse rule.